# Sand's Time and Ripple Growth in Plating from a Binary Electrolyte: a program that tests the result

```python
"""
Plating from a binary electrolyte at constant current density i.
Results under test:
  Sand's time       tau = pi D [z+ nu+ F c0 / (2 i (1 - t+))]^2
  ripple growth     sigma = v k (1 - k^2/kc^2),  v = Vm i/(z+ F)
  cutoff            kc^2 = R T i / (gamma Vm z+ nu+ F D+ cs)
  gain up to tau    ln(h/h0) = v k tau [1 - k^2/(3 kc(0)^2)]
Symbols: z+-, nu+-, D+- charge, stoichiometric number and diffusivity of ions;
D, t+ salt diffusivity and cation transference number; c0, cs bulk and surface
salt concentration; Vm molar volume of metal; gamma surface energy; k ripple
wavenumber; h ripple height. Electrolyte fills x > 0. SI units throughout.
The reaction is in local equilibrium and anions do not react. The mean advance
of the front into the electrolyte is neglected. For the salts below it would
lengthen tau by two to four percent, and for the main salt it would raise the
largest height factor at tau by about eight percent.
"""
from types import SimpleNamespace
import numpy as np
from scipy.constants import R, physical_constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc

F = physical_constants["Faraday constant"][0]
T = 300.0
current = 100.0
c0 = 1000.0
Vm = 1.0e-5
gamma = 1.0


def electrolyte(zp, zm, nup, num, Dp, Dm):
    """Collect ion data and the derived closed-form quantities."""
    e = SimpleNamespace(zp=zp, zm=zm, nup=nup, num=num, Dp=Dp, Dm=Dm)
    mobility_sum = zp * Dp - zm * Dm
    e.D = Dp * Dm * (zp - zm) / mobility_sum
    e.tp = zp * Dp / mobility_sum
    e.G = current * (1 - e.tp) / (zp * nup * F * e.D)
    e.tau = np.pi * e.D * (zp * nup * F * c0 / (2 * current * (1 - e.tp)))**2
    e.v = Vm * current / (zp * F)
    return e


def surface_concentration(e, t):
    return c0 * (1 - np.sqrt(t / e.tau))


def cutoff_wavenumber(e, t):
    cs = surface_concentration(e, t)
    return np.sqrt(R * T * current / (gamma * Vm * e.zp * e.nup * F * e.Dp * cs))


def salt_profile(e, x, t):
    spread = np.sqrt(e.D * t)
    return c0 - e.G * (2 * spread / np.sqrt(np.pi) * np.exp(-(x / (2 * spread))**2)
                       - x * erfc(x / (2 * spread)))


def simulate_depletion(e, cells=300):
    """March both ion balances; the field follows from the imposed current."""
    length = 6 * np.sqrt(e.D * e.tau)      # only sets the size of the box
    dx = length / cells
    dt = 0.4 * dx**2 / e.D                 # only sets a stable step
    x = (np.arange(cells) + 0.5) * dx
    cp = np.full(cells, e.nup * c0)
    cm = np.full(cells, e.num * c0)
    old_wall, t, profile_error = c0, 0.0, None
    for _ in range(20000):
        gp, gm = np.diff(cp) / dx, np.diff(cm) / dx
        fp, fm = (cp[1:] + cp[:-1]) / 2, (cm[1:] + cm[:-1]) / 2
        field = ((current / F - e.zp * e.Dp * gp - e.zm * e.Dm * gm)
                 / (e.zp**2 * e.Dp * fp + e.zm**2 * e.Dm * fm))
        flux_p = -e.Dp * (gp + e.zp * fp * field)
        flux_m = -e.Dm * (gm + e.zm * fm * field)
        cp[0] -= dt / dx * (flux_p[0] + current / (e.zp * F))
        cm[0] -= dt / dx * flux_m[0]
        cp[1:-1] -= dt / dx * np.diff(flux_p)
        cm[1:-1] -= dt / dx * np.diff(flux_m)
        t += dt
        salt = cm / e.num
        wall = (15 * salt[0] - 10 * salt[1] + 3 * salt[2]) / 8
        if profile_error is None and t >= e.tau / 4:
            profile_error = np.max(np.abs(salt - salt_profile(e, x, t))) / c0
        if wall <= 0:
            neutrality = np.max(np.abs(e.zp * cp + e.zm * cm)) / c0
            return t - dt * wall / (wall - old_wall), profile_error, neutrality
        old_wall = wall
    raise RuntimeError("surface was not depleted")


def ripple_matrices(e, k, t, n=120):
    """Linearised two-ion problem M dy/dt = A y, y = (c1, psi1, h).

    psi is F*potential/(R T). Both ion balances are kept, on the full
    time-dependent base profile; no anion equilibrium is assumed.
    """
    dx = 12 / (k * n)
    nodes = np.arange(n) * dx
    faces = nodes + dx / 2

    def base(x):
        c = salt_profile(e, x, t)
        slope = e.G * erfc(x / (2 * np.sqrt(e.D * t)))
        field = ((current / (e.zp * e.nup * F) - (e.Dp - e.Dm) * slope)
                 / ((e.zp * e.Dp - e.zm * e.Dm) * c))
        return c, slope, field

    c_node, slope_node, field_node = base(nodes)
    c_face, _, field_face = base(faces)
    one, up = np.eye(n), np.eye(n, k=1)
    gradient, average = (up - one) / dx, (up + one) / 2
    inflow = np.eye(n, k=-1) - one
    width = np.full(n, dx)
    width[0] = dx / 2
    wall_rate = -e.G * np.sqrt(e.D / (np.pi * t))
    A = np.zeros((2 * n + 1, 2 * n + 1))
    M = np.zeros_like(A)
    for row, D, z in ((0, e.Dp, e.zp), (n, e.Dm, e.zm)):
        rows = slice(row, row + n)
        A[rows, :n] = (inflow @ (-D * (gradient + z * field_face[:, None] * average))
                       - D * k**2 * np.diag(width))
        A[rows, n:2 * n] = (inflow @ (-D * z * c_face[:, None] * gradient)
                            - D * k**2 * z * np.diag(width * c_node))
        A[row, 2 * n] = wall_rate
        M[rows, :n] = np.diag(width)
    M[0, 2 * n] = 1 / (Vm * e.nup)         # cations lost to the moving front
    A[2 * n, 0] = 1 / c_node[0]            # interfacial equilibrium
    A[2 * n, n] = e.zp
    A[2 * n, 2 * n] = (slope_node[0] / c_node[0] + e.zp * field_node[0]
                       - gamma * Vm * k**2 / (R * T))
    return A, M, c_node


def instant_growth(e, k, t):
    """Growth rate with relaxed salt field, and relative anion imbalance."""
    A, M, c = ripple_matrices(e, k, t)
    n = len(c)
    system = np.column_stack((A[:, :-1], -M[:, -1]))
    y = np.linalg.solve(system, -A[:, -1])
    imbalance = abs(y[0] / c[0] + e.zm * y[n]) / abs(y[0] / c[0])
    return y[-1], imbalance


def simulated_gain(e, k, t_start, t_end, steps=300):
    """ln(h_end/h_start) by second-order backward differences in time."""
    dt = (t_end - t_start) / steps
    previous = None
    for j in range(1, steps + 1):
        A, M, c = ripple_matrices(e, k, t_start + j * dt)
        if previous is None:
            y = np.zeros(2 * len(c) + 1)
            y[-1] = 1.0
            new = np.linalg.solve(M / dt - A, M @ y / dt)
        else:
            new = np.linalg.solve(1.5 * M / dt - A,
                                  M @ (2 * y - 0.5 * previous) / dt)
        previous, y = y, new
    return np.log(y[-1])


def formula_gain(e, k, t_start, t_end):
    span = t_end - t_start
    depleted = 2 / 3 * (t_end**1.5 - t_start**1.5) / np.sqrt(e.tau)
    ratio = (k / cutoff_wavenumber(e, 0.0))**2
    return e.v * k * (span - ratio * (span - depleted))


main = electrolyte(1, -1, 1, 1, 5e-10, 1e-9)
slow_anion = electrolyte(1, -1, 1, 1, 5e-10, 2.5e-10)
two_one = electrolyte(2, -1, 1, 2, 7e-10, 2e-9)
cases = (("1:1 main", main), ("1:1 slow anion", slow_anion), ("2:1", two_one))

print("INPUTS")
print(f"c0 = {c0:.0f} mol/m^3, i = {current:.0f} A/m^2, T = {T:.0f} K")
print(f"Vm = {Vm:.1e} m^3/mol, gamma = {gamma:.1f} J/m^2")
for name, e in cases:
    print(f"{name}: D+ = {e.Dp:.2e}, D- = {e.Dm:.2e} m^2/s")

print("SAND'S TIME: formula and two-ion simulation")
for name, e in cases:
    tau_sim, profile_error, neutrality = simulate_depletion(e)
    assert abs(tau_sim / e.tau - 1) < 5e-3     # finite grid
    assert profile_error < 3e-3
    assert neutrality < 1e-8
    print(f"{name}: D = {e.D:.4e} m^2/s, t+ = {e.tp:.4f}")
    print(f"  tau formula {e.tau:.1f} s, simulation {tau_sim:.1f} s")

# Surface work: derivative of ripple arc length against curvature k^2 h.
phase = np.linspace(0, 2 * np.pi, 400, endpoint=False)


def arc_length(height):
    return 2 * np.pi * np.mean(np.sqrt(1 + (height * np.sin(phase))**2))


height, step = 0.01, 0.001
area_slope = (arc_length(height + step) - arc_length(height - step)) / (2 * step)
curvature_work = 2 * np.pi * np.mean(height * np.cos(phase)**2)
assert abs(area_slope / curvature_work - 1) < 1e-3

print("RIPPLES AT t = tau/4: formula and linearised two-ion problem")
for name, e in cases:
    t = e.tau / 4
    kc = cutoff_wavenumber(e, t)
    kc_num = brentq(lambda k: instant_growth(e, k, t)[0], 0.5 * kc, 1.5 * kc)
    best = minimize_scalar(lambda s: -instant_growth(e, s * kc, t)[0] / (e.v * kc),
                           bounds=(0.2, 0.95), method="bounded")
    k_fast = kc / np.sqrt(3)
    rate = 2 * e.v * kc / (3 * np.sqrt(3))
    rate_num, imbalance = instant_growth(e, k_fast, t)
    # Tolerances cover the grid and the finite depletion-layer thickness.
    assert abs(kc_num / kc - 1) < 0.01
    assert abs(best.x * np.sqrt(3) - 1) < 0.015
    assert abs(rate_num / rate - 1) < 0.015
    assert imbalance < 0.02
    print(f"{name}: cutoff {2e6*np.pi/kc:.3f} um, numerical {2e6*np.pi/kc_num:.3f} um")
    print(f"  fastest wavelength {2e6*np.pi/k_fast:.3f} um,"
          f" numerical {2e6*np.pi/(best.x*kc):.3f} um")
    print(f"  peak rate {rate:.4e} 1/s, numerical {rate_num:.4e} 1/s")
    print(f"  relative anion imbalance {imbalance:.1e}")

print("GAIN ln(h/h0), main salt, from 0.001 tau to 0.99 tau")
k0 = cutoff_wavenumber(main, 0.0)
gains = []
for factor in (0.75, 1.0, 1.25):
    k = factor * k0
    start, end = 0.001 * main.tau, 0.99 * main.tau
    numerical = simulated_gain(main, k, start, end)
    expected = formula_gain(main, k, start, end)
    assert abs(numerical - expected) < 0.01 * main.v * k * (end - start)
    gains.append(numerical)
    print(f"k/kc(0) = {factor:.2f}: formula {expected:.3f}, simulation {numerical:.3f}")
assert gains[1] > gains[0] and gains[1] > gains[2]

print("WORKED EXAMPLE, main salt")
print(f"wall gradient G = {main.G:.4e} mol/m^4")
print(f"tau if t+ were 0 at the same D = {main.tau*(1-main.tp)**2:.1f} s")
print(f"tau = {main.tau/60:.2f} min")
print(f"front speed v = {main.v*1e9:.3f} nm/s")
print(f"metal plated by tau = {main.v*main.tau*1e6:.2f} um")
for fraction in (0.0, 0.25, 0.81):
    t = fraction * main.tau
    print(f"t/tau = {fraction:.2f}: cs = {surface_concentration(main, t):.1f} mol/m^3,"
          f" cutoff = {2e6*np.pi/cutoff_wavenumber(main, t):.3f} um")
total = formula_gain(main, k0, 0.0, main.tau)
print(f"largest ln gain at tau = {total:.3f}, height factor = {np.exp(total):.0f}")
print("SMALL RATIOS AND LENGTHS")
print(f"nu+ c0 Vm = {main.nup*c0*Vm:.3f}")
print(f"v/(kc(0) D) = {main.v/(k0*main.D):.1e}")
print(f"1/(kc(0) sqrt(D tau)) = {1/(k0*np.sqrt(main.D*main.tau)):.1e}")
print(f"depletion length 2 sqrt(D tau) = {2e3*np.sqrt(main.D*main.tau):.3f} mm")
print("all good")
```

Running it gives:

```
INPUTS
c0 = 1000 mol/m^3, i = 100 A/m^2, T = 300 K
Vm = 1.0e-05 m^3/mol, gamma = 1.0 J/m^2
1:1 main: D+ = 5.00e-10, D- = 1.00e-09 m^2/s
1:1 slow anion: D+ = 5.00e-10, D- = 2.50e-10 m^2/s
2:1: D+ = 7.00e-10, D- = 2.00e-09 m^2/s
SAND'S TIME: formula and two-ion simulation
1:1 main: D = 6.6667e-10 m^2/s, t+ = 0.3333
  tau formula 1096.7 s, simulation 1096.7 s
1:1 slow anion: D = 3.3333e-10 m^2/s, t+ = 0.6667
  tau formula 2193.5 s, simulation 2193.4 s
2:1: D = 1.2353e-09 m^2/s, t+ = 0.4118
  tau formula 10441.0 s, simulation 10440.5 s
RIPPLES AT t = tau/4: formula and linearised two-ion problem
1:1 main: cutoff 6.179 um, numerical 6.181 um
  fastest wavelength 10.702 um, numerical 10.702 um
  peak rate 4.0566e-03 1/s, numerical 4.0526e-03 1/s
  relative anion imbalance 2.2e-03
1:1 slow anion: cutoff 6.179 um, numerical 6.180 um
  fastest wavelength 10.702 um, numerical 10.702 um
  peak rate 4.0566e-03 1/s, numerical 4.0571e-03 1/s
  relative anion imbalance 4.5e-03
2:1: cutoff 10.339 um, numerical 10.341 um
  fastest wavelength 17.908 um, numerical 17.908 um
  peak rate 1.2121e-03 1/s, numerical 1.2127e-03 1/s
  relative anion imbalance 8.3e-04
GAIN ln(h/h0), main salt, from 0.001 tau to 0.99 tau
k/kc(0) = 0.75: formula 4.917, simulation 4.914
k/kc(0) = 1.00: formula 5.367, simulation 5.366
k/kc(0) = 1.25: formula 4.799, simulation 4.798
WORKED EXAMPLE, main salt
wall gradient G = 1.0364e+06 mol/m^4
tau if t+ were 0 at the same D = 487.4 s
tau = 18.28 min
front speed v = 10.364 nm/s
metal plated by tau = 11.37 um
t/tau = 0.00: cs = 1000.0 mol/m^3, cutoff = 8.738 um
t/tau = 0.25: cs = 500.0 mol/m^3, cutoff = 6.179 um
t/tau = 0.81: cs = 100.0 mol/m^3, cutoff = 2.763 um
largest ln gain at tau = 5.449, height factor = 233
SMALL RATIOS AND LENGTHS
nu+ c0 Vm = 0.010
v/(kc(0) D) = 2.2e-05
1/(kc(0) sqrt(D tau)) = 1.6e-03
depletion length 2 sqrt(D tau) = 1.710 mm
all good
```
